# Saturation of hydrogen's ground energy in a superstrong magnetic field: a program that tests the result

```python
"""
Hydrogen in a superstrong magnetic field: vacuum polarization by electron-positron
pairs of the lowest Landau level (LLL) makes the ground energy saturate.

Result under test: with E = -lam^2/2 (hartree, relative to the LLL),
  ln(B_eff) = lam + 2 ln(lam) + 2 psi(1-1/lam) + ln 2 + 3 gamma,
  B_eff = B / (1 + alpha b / (3 pi)),
so that B_eff -> 3 pi / alpha^3 and E -> about -1.7 keV when B -> infinity.

Symbols: B field in atomic units, b = B/B_cr with B_cr = 1/alpha^2 atomic units,
a = B^(-1/2) magnetic length, c = 1/alpha, T(t) LLL polarization function with
t = (k/2mc)^2, k wave number along the field, M2 = 2 alpha/(pi a^2).
Tests of the vacuum response use the Compton length as unit (m = c = hbar = 1).
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import digamma, erfcx, exp1, k0

ALPHA = const.fine_structure
C = 1.0 / ALPHA
GAMMA = float(np.euler_gamma)
HARTREE_KEV = const.physical_constants["Hartree energy in eV"][0] / 1000.0
COMPTON_FM = const.hbar / (const.m_e * const.c) * 1e15
B_CR_TESLA = const.m_e**2 * const.c**2 / (const.e * const.hbar)


def polarization_T(t):
    t = np.asarray(t, dtype=float)
    big = np.maximum(t, 1e-3)
    closed = 1 - np.arcsinh(np.sqrt(big)) / np.sqrt(big * (1 + big))
    small = np.minimum(t, 1e-3)
    series = small * (2/3 - small * (8/15 - small * (16/35 - small * 128/315)))
    return np.where(t < 1e-3, series, closed)


# ---- response of the one-dimensional Dirac sea from perturbation theory ----
def sea_response(k):
    def integrand(q):
        p1, p2 = q - k / 2, q + k / 2
        e1, e2 = math.hypot(p1, 1), math.hypot(p2, 1)
        return 0.5 * (1 - (p1 * p2 + 1) / (e1 * e2)) / (e1 + e2)
    return 2 * (quad(integrand, 0, k / 2 + 1, epsabs=1e-11)[0]
                + quad(integrand, k / 2 + 1, np.inf, epsabs=1e-11)[0])


for k_test in (0.5, 3.0, 20.0):
    assert abs(sea_response(k_test) - float(polarization_T(k_test**2 / 4))) < 1e-7

# ---- transverse form factor from an explicit sum over LLL orbitals (a = 1) ----
side = np.arange(-8, 8.05, 0.1)
dx, dy = np.meshgrid(side, side, indexing="ij")
x_ref, y_ref = 0.7, -0.4
w = (dx + x_ref + 1j * (dy + y_ref)) / math.sqrt(2)
w_ref = (x_ref + 1j * y_ref) / math.sqrt(2)
term = np.exp(-(abs(w)**2 + abs(w_ref)**2) / 2) / (2 * math.pi)
projector = term.copy()
for n in range(1, 80):
    term = term * w * np.conj(w_ref) / n
    projector = projector + term
kx, ky = 1.1, 0.5
form_factor = np.sum(abs(projector)**2 * np.exp(1j * (kx * dx + ky * dy))) * 0.01
assert abs(form_factor - math.exp(-(kx**2 + ky**2) / 2) / (2 * math.pi)) < 1e-9


# ---- all Landau levels at zero transverse wave number, charge renormalized ----
def level_bracket(b):
    return b - math.log(2 * b) - float(digamma(1 + 1 / (2 * b)))


levels = np.arange(1, 200001)
for b_test in (5.0, 1e4):
    explicit = (b_test + np.sum(2 * b_test / (1 + 2 * levels * b_test))
                - math.log(1 + 2 * b_test * (levels[-1] + 0.5)))
    assert abs(explicit - level_bracket(b_test)) < 1e-6

# ---- potential on and off the axis at b = 1e4, Compton units ----
b_pot = 1e4
M2_pot = 2 * ALPHA * b_pot / math.pi
eps_lll = 1 + ALPHA * b_pot / (3 * math.pi)
eps_all = 1 + ALPHA * level_bracket(b_pot) / (3 * math.pi)
assert abs(eps_all / eps_lll - 1) < 0.01


def log_denominator(k):
    k = max(k, 1e-9)
    return math.log1p(M2_pot * float(polarization_T(k * k / 4)) / k**2)


axis_rows = []
for z in (0.03, 0.1, 0.3, 1.0, 3.0):
    fourier = quad(log_denominator, 0, np.inf, weight="cos", wvar=z, epsabs=1e-7)[0]
    exact_ratio = 1 - z * fourier / math.pi
    closed_ratio = (1 - math.exp(-math.sqrt(6) * z)
                    + math.exp(-math.sqrt(6 + M2_pot) * z))
    assert abs(exact_ratio - closed_ratio) < 0.05   # interpolated T is off by < 8 %
    axis_rows.append((z, exact_ratio, closed_ratio))

rho = 10.0
off_axis = 2 / math.pi * quad(
    lambda k: k0(rho * math.sqrt(k * k + M2_pot * float(polarization_T(k * k / 4)))),
    0, 2, points=[0.01, 0.1], limit=200)[0]
assert abs(off_axis * rho * math.sqrt(eps_lll) - 1) < 0.01

# ---- LLL-averaged potential in wave-number space, atomic units ----
Y_STEP, X_STEP = 0.15, 0.08
u_grid = np.exp(np.arange(-130, 4.2, Y_STEP))
k_grid = np.exp(np.arange(math.log(1e-12), math.log(1e9), X_STEP))


def potential_k(k, B, screened=True):
    k = np.atleast_1d(k)
    kappa = k**2 / (2 * B)                      # zero when B is infinite
    pol = polarization_T((k * ALPHA / 2)**2) * (ALPHA / math.pi if screened else 0.0)
    decay = np.exp(-u_grid)
    denominator = u_grid + kappa[:, None] + pol[:, None] * decay
    return -Y_STEP * np.sum(u_grid * decay / denominator, axis=1)


B_test = 1e4 / ALPHA**2
k_test = 100.0
kappa_test = k_test**2 / (2 * B_test)
assert abs(potential_k(k_test, B_test, False)[0]
           + math.exp(kappa_test) * exp1(kappa_test)) < 1e-9
k_low = 0.1
low_k_form = math.log(k_low**2 / (2 * B_test) * eps_lll) + GAMMA
assert abs(potential_k(k_low, B_test)[0] - low_k_form) < 1e-5

# ---- ground state in a basis of Gaussians exp(-beta z^2) ----
beta = np.geomspace(0.3, 1e13, 44)
pair_sum = beta[:, None] + beta[None, :]
overlap = np.sqrt(math.pi / pair_sum)
kinetic = beta[:, None] * beta[None, :] * math.sqrt(math.pi) / pair_sum**1.5
gauss_k = np.exp(-k_grid**2 / (4 * pair_sum[:, :, None]))


def lam_numeric(B, screened=True):
    weights = potential_k(k_grid, B, screened) * k_grid * X_STEP / math.pi
    attraction = -(gauss_k @ weights) * overlap

    def excess(lam):
        # largest eigenvalue equals one when -lam^2/2 is the ground energy
        metric = kinetic + 0.5 * lam**2 * overlap
        scale = 1 / np.sqrt(np.diag(metric))
        scale2 = scale[:, None] * scale[None, :]
        return eigh(attraction * scale2, metric * scale2, eigvals_only=True)[-1] - 1
    return brentq(excess, 4, 30, xtol=1e-9)


def lam_formula(B_eff):
    return brentq(lambda s: s + 2 * math.log(s) + 2 * float(digamma(1 - 1 / s))
                  + math.log(2) + 3 * GAMMA - math.log(B_eff), 2, 60)


def energy_kev(lam):
    return -0.5 * lam**2 * HARTREE_KEV


# ---- ingredients of the matching: inner integral and outer Whittaker function ----
def averaged_coulomb(z):                        # a = 1
    return math.sqrt(math.pi / 2) * erfcx(z / math.sqrt(2))


for z in (0.2, 2.0):
    direct = quad(lambda r: r * math.exp(-r * r / 2) / math.hypot(r, z), 0, np.inf)[0]
    assert abs(direct - averaged_coulomb(z)) < 1e-7
z_far = 300.0
inner = quad(averaged_coulomb, 0, 5)[0] + quad(
    lambda x: math.exp(x) * averaged_coulomb(math.exp(x)),
    math.log(5), math.log(z_far))[0]
assert abs(inner - (math.log(z_far) + 0.5 * math.log(2) + GAMMA / 2)) < 1e-4

mp.mp.dps = 30
lam_w, z_w = mp.mpf(11), mp.mpf("1e-7")
whittaker = lambda z: mp.whitw(1 / lam_w, mp.mpf(1) / 2, 2 * lam_w * z)
log_slope = mp.diff(whittaker, z_w) / whittaker(z_w)
slope_form = -lam_w - 2 * (mp.log(2 * lam_w * z_w) + mp.digamma(1 - 1 / lam_w)
                           + 2 * mp.euler)
assert abs(log_slope - slope_form) < 1e-3


# ---- independent position-space solution, Schroedinger or Dirac along the field ----
def lam_position(B, screened, dirac, guess):
    root_B = math.sqrt(B)
    q = math.sqrt(6) * C
    p = math.sqrt(6 * C**2 + (2 * ALPHA * B / math.pi if screened else 0.0))

    def V(z):
        return -(root_B * averaged_coulomb(z * root_B)
                 + (math.exp(-p * z) - math.exp(-q * z)) / z)

    def mismatch(lam):
        energy = -0.5 * lam**2

        def slope(x, chi):
            z = math.exp(x)
            v = V(z)
            factor = 1 + (energy - v) / (2 * C**2) if dirac else 1.0
            return [z * (2 * (v - energy) - chi[0]**2 * factor)]
        z_start, z_match, z_end = 1e-3 / root_B, 0.02, 3.0
        options = dict(method="DOP853", rtol=1e-9, atol=1e-9)
        out = solve_ivp(slope, (math.log(z_start), math.log(z_match)),
                        [2 * (V(z_start) - energy) * z_start], **options)
        back = solve_ivp(slope, (math.log(z_end), math.log(z_match)),
                         [-math.sqrt(lam**2 - 2 / z_end)], **options)
        assert out.success and back.success
        return out.y[0, -1] - back.y[0, -1]
    return brentq(mismatch, 0.85 * guess, 1.15 * guess, xtol=1e-7)


# ---- worked example ----
rows = []
for b in (1e1, 1e2, 1e3, 1e4, 1e5, 1e6):
    B = b / ALPHA**2
    B_eff = B / (1 + ALPHA * b / (3 * math.pi))
    bare, full = lam_numeric(B, False), lam_numeric(B, True)
    bare_f, full_f = lam_formula(B), lam_formula(B_eff)
    assert abs(energy_kev(bare_f) / energy_kev(bare) - 1) < 0.01
    assert abs(energy_kev(full_f) / energy_kev(full) - 1) < 0.03
    rows.append((b, bare, full, bare_f, full_f))

lam_limit = lam_numeric(np.inf, True)           # magnetic length set to zero
lam_limit_f = lam_formula(3 * math.pi / ALPHA**3)
E_limit, E_limit_f = energy_kev(lam_limit), energy_kev(lam_limit_f)
assert abs(E_limit_f / E_limit - 1) < 0.03
assert abs(E_limit + 1.7) < 0.05
assert abs(energy_kev(rows[-1][2]) / E_limit - 1) < 0.01
assert energy_kev(rows[-1][1]) < 1.5 * E_limit  # no saturation without polarization

B5 = 1e5 / ALPHA**2
bare5, full5 = rows[4][1], rows[4][2]
pos_bare = lam_position(B5, False, False, bare5)
pos_full = lam_position(B5, True, False, full5)
pos_dirac = lam_position(B5, True, True, full5)
assert abs(pos_bare / bare5 - 1) < 1e-4
assert abs(pos_full / full5 - 1) < 0.01         # closed potential uses interpolated T
dirac_shift = (pos_dirac / pos_full)**2 - 1
assert abs(dirac_shift) < 0.01

print(f"inverse fine-structure constant 1/alpha = {C:.3f}")
print(f"critical field B_cr = {C**2:.1f} atomic units = {B_CR_TESLA:.3e} T")
print(f"screening field 3 pi/alpha = {3 * math.pi / ALPHA:.1f} B_cr")
print(f"limit of B_eff, 3 pi/alpha^3 = {3 * math.pi / ALPHA**3:.4e} atomic units")
print(f"limit of ln B_eff = {math.log(3 * math.pi / ALPHA**3):.3f}")
print(f"limit of effective length = {math.sqrt(ALPHA / (3 * math.pi)):.4f} Compton lengths")
print("Polarization function: k (mc/hbar), T exact, T interpolated")
for k in (0.5, 2.0, 6.0, 20.0):
    print(f"  {k:5.1f}  {float(polarization_T(k * k / 4)):.4f}  {k * k / (k * k + 6):.4f}")
print(f"b = 1e4: M = {math.sqrt(M2_pot):.3f} mc/hbar")
print(f"b = 1e4: epsilon, LLL only = {eps_lll:.4f}, all levels = {eps_all:.4f}")
print("b = 1e4, on axis: z (Compton lengths), z*Phi exact T, z*Phi closed form")
for z, exact_ratio, closed_ratio in axis_rows:
    print(f"  {z:5.2f}  {exact_ratio:.4f}  {closed_ratio:.4f}")
print(f"b = 1e4, z = 0, rho = 10 Compton lengths: rho*Phi = {off_axis * rho:.4f}")
print(f"  1/sqrt(epsilon) = {1 / math.sqrt(eps_lll):.4f}")
print("lambda (dimensionless): b, bare numeric, screened numeric")
for b, bare, full, bare_f, full_f in rows:
    print(f"  {b:.0e}  {bare:.4f}  {full:.4f}")
print("E (keV): b, bare numeric, bare formula, screened numeric, screened formula")
for b, bare, full, bare_f, full_f in rows:
    print(f"  {b:.0e}  {energy_kev(bare):.4f}  {energy_kev(bare_f):.4f}"
          f"  {energy_kev(full):.4f}  {energy_kev(full_f):.4f}")
print(f"infinite field: lambda numeric = {lam_limit:.4f}, formula = {lam_limit_f:.4f}")
print(f"infinite field: E numeric = {E_limit:.4f} keV = {-lam_limit**2 / 2:.3f} hartree")
print(f"infinite field: E formula = {E_limit_f:.4f} keV")
print(f"b = 1e5: E bare, position space = {energy_kev(pos_bare):.4f} keV")
print(f"b = 1e5: E screened, closed potential = {energy_kev(pos_full):.4f} keV")
print(f"b = 1e5: E screened, Dirac motion = {energy_kev(pos_dirac):.4f} keV")
print(f"b = 1e5: relative Dirac change of binding = {100 * dirac_shift:.3f} %")
print(f"magnetic length: b = 1e4 {COMPTON_FM / 1e2:.2f} fm,"
      f" b = 1e5 {COMPTON_FM / math.sqrt(1e5):.2f} fm")
print("checks complete")
```

Printed output:

```
inverse fine-structure constant 1/alpha = 137.036
critical field B_cr = 18778.9 atomic units = 4.414e+09 T
screening field 3 pi/alpha = 1291.5 B_cr
limit of B_eff, 3 pi/alpha^3 = 2.4254e+07 atomic units
limit of ln B_eff = 17.004
limit of effective length = 0.0278 Compton lengths
Polarization function: k (mc/hbar), T exact, T interpolated
    0.5  0.0397  0.0400
    2.0  0.3768  0.4000
    6.0  0.8083  0.8571
   20.0  0.9702  0.9852
b = 1e4: M = 6.816 mc/hbar
b = 1e4: epsilon, LLL only = 8.7427, all levels = 8.7355
b = 1e4, on axis: z (Compton lengths), z*Phi exact T, z*Phi closed form
   0.03  0.8789  0.8756
   0.10  0.7105  0.7019
   0.30  0.6386  0.6343
   1.00  0.8977  0.9144
   3.00  0.9983  0.9994
b = 1e4, z = 0, rho = 10 Compton lengths: rho*Phi = 0.3383
  1/sqrt(epsilon) = 0.3382
lambda (dimensionless): b, bare numeric, screened numeric
  1e+01  7.3750  7.3694
  1e+02  9.1424  9.0847
  1e+03  11.0027  10.5439
  1e+04  12.9312  11.1478
  1e+05  14.9110  11.2490
  1e+06  16.9306  11.2620
E (keV): b, bare numeric, bare formula, screened numeric, screened formula
  1e+01  -0.7400  -0.7397  -0.7389  -0.7386
  1e+02  -1.1372  -1.1370  -1.1229  -1.1224
  1e+03  -1.6471  -1.6470  -1.5126  -1.5091
  1e+04  -2.2751  -2.2750  -1.6908  -1.6803
  1e+05  -3.0251  -3.0251  -1.7217  -1.7076
  1e+06  -3.9000  -3.9000  -1.7257  -1.7105
infinite field: lambda numeric = 11.2646, formula = 11.2136
infinite field: E numeric = -1.7265 keV = -63.446 hartree
infinite field: E formula = -1.7109 keV
b = 1e5: E bare, position space = -3.0251 keV
b = 1e5: E screened, closed potential = -1.7202 keV
b = 1e5: E screened, Dirac motion = -1.7197 keV
b = 1e5: relative Dirac change of binding = -0.030 %
magnetic length: b = 1e4 3.86 fm, b = 1e5 1.22 fm
checks complete
```
